# Locating the Bethe-lattice Anderson transition with a population of self-energies: a numerical check

```python
"""
Anderson transition at the band centre (E = 0) of the Bethe lattice with
branching number K = 2 and site energies uniform on [-W/2, W/2].

Result under test: typical imaginary cavity self-energies stay finite below
W_c and vanish with the regulator eta above it, where W_c solves
K * lambda(1/2) = 1 and lies near 18 t. A finite pool of N members gives a
lower apparent W_c, with a bias in the growth rate of order 1/(ln N)^2.

Symbols (energies in units of the hopping t = 1)
  S      cavity self-energy, Gamma = -Im S
  g      cavity Green function 1/(i eta - eps - S)
  v      growth rate of <ln Gamma> per generation in the linear regime
  lambda(s)  growth factor per step of the mean of prod |t g|^(2s) on a path
"""
import numpy as np
from scipy.optimize import brentq, least_squares, minimize_scalar

K = 2


# ---------- finite tree: recursion against matrix inversion ----------
def check_finite_tree(rng, width=18.0, depth=6):
    sites = 2 ** depth - 1
    first_leaf = 2 ** (depth - 1) - 1
    eps = width * (rng.random(sites) - 0.5)
    ham = np.diag(eps)
    for i in range(first_leaf):
        for child in (2 * i + 1, 2 * i + 2):
            ham[i, child] = ham[child, i] = 1.0
    eta = 0.01
    exact = np.linalg.inv(1j * eta * np.eye(sites) - ham)[0, 0]
    g = np.zeros(sites, complex)
    for i in range(sites - 1, -1, -1):
        self_energy = 0.0
        if i < first_leaf:
            self_energy = g[2 * i + 1] + g[2 * i + 2]
        g[i] = 1.0 / (1j * eta - eps[i] - self_energy)
    error_full = abs(g[0] - exact) / abs(exact)

    # absorption only at the leaves, propagated by the linearized recursion
    real_g = np.zeros(sites)
    flow = np.zeros(sites)
    for i in range(sites - 1, -1, -1):
        if i < first_leaf:
            children = [2 * i + 1, 2 * i + 2]
            real_part, gamma = real_g[children].sum(), flow[children].sum()
        else:
            real_part, gamma = 0.0, 1.0
        real_g[i] = 1.0 / (-eps[i] - real_part)
        flow[i] = real_g[i] ** 2 * gamma
    column = np.linalg.inv(-ham)[0, first_leaf:]
    error_linear = abs(flow[0] / np.sum(column ** 2) - 1.0)
    return error_full, error_linear


# ---------- population of complex cavity self-energies ----------
def typical_gamma(size, width, eta, seed, sweeps=150, average=50):
    rng = np.random.default_rng(seed)
    self_energy = np.zeros(size, complex)
    logs = []
    for n in range(sweeps):
        eps = width * (rng.random(size) - 0.5)
        g = 1.0 / (1j * eta - eps - self_energy)
        pick = rng.integers(0, size, (K, size))
        self_energy = g[pick[0]] + g[pick[1]]
        if n >= sweeps - average:
            logs.append(np.mean(np.log(-self_energy.imag)))
    return np.exp(np.mean(logs))


# ---------- linear regime: growth rate of the typical Gamma ----------
def growth_rate(size, width, sweeps, seed):
    rng = np.random.default_rng(seed)
    real_part = np.zeros(size)
    gamma = np.ones(size)
    block = 20
    blocks = sweeps // block
    burn = blocks // 5
    increments = []
    for b in range(blocks):
        for _ in range(block):
            g = 1.0 / (width * (rng.random(size) - 0.5) - real_part)
            flow = g * g * gamma
            pick = rng.integers(0, size, (K, size))
            real_part = g[pick[0]] + g[pick[1]]
            gamma = flow[pick[0]] + flow[pick[1]]
        shift = np.mean(np.log(gamma))
        gamma /= np.exp(shift)
        if b >= burn:
            increments.append(shift / block)
    parts = [np.mean(p) for p in np.array_split(increments, 5)]
    return np.mean(increments), np.std(parts, ddof=1) / np.sqrt(5)


def zero_growth_width(v16, v20):
    """Width of zero growth, linear in ln W between 16 t and 20 t."""
    return 16.0 * np.exp(np.log(20.0 / 16.0) * v16 / (v16 - v20))


def extrapolate_pools(log_sizes, rates, coefficients):
    """Fit v_N = v - A/(ln N + c)^2 at both widths, A given, c common."""
    def residual(p):
        bias = coefficients[None, :] / (log_sizes[:, None] + p[2]) ** 2
        return (p[None, :2] - bias - rates).ravel()
    start = [rates[-1, 0], rates[-1, 1], 1.0]
    fit = least_squares(residual, start, bounds=([-5, -5, -4], [5, 5, 40]))
    return fit.x


# ---------- transfer operator on a logarithmic grid, no population ----------
def survival(x, ell, x_times_tail):
    x = np.maximum(x, 1e-12)
    return np.minimum(0.5, np.interp(np.log(x), ell, x_times_tail) / x)


def density_eps_plus_g(u, width, ell, x_times_tail):
    """Density of eps + g at u >= 0, from the tail probability of g."""
    lower = u - width / 2
    tail = survival(np.abs(lower), ell, x_times_tail)
    cdf_lower = np.where(lower > 0, 1.0 - tail, tail)
    cdf_upper = 1.0 - survival(u + width / 2, ell, x_times_tail)
    return (cdf_upper - cdf_lower) / width


def stationary_kernel(width, step, reach=6.4):
    half = int(round(reach / step))
    ell = step * np.arange(-half, half + 1)
    g = np.exp(ell)
    inverse = 1.0 / g
    prob = np.where(g > 2 / width, 1.0 / (width * g ** 2), 0.0)
    x_tail = np.minimum(g / 2, 1.0 / width)
    plus = inverse[:, None] + g[None, :]
    minus = np.abs(inverse[:, None] - g[None, :])
    change = 1.0
    for _ in range(40):
        kernel = (density_eps_plus_g(plus, width, ell, x_tail)
                  + density_eps_plus_g(minus, width, ell, x_tail))
        new = kernel @ (prob * g) * step / g ** 2
        y = new * g
        pieces = 0.5 * step * (y[1:] + y[:-1])
        tail = y[-1] + np.append(np.cumsum(pieces[::-1])[::-1], 0.0)
        mass = 2 * (tail[0] + new[0] * g[0])
        prob = new / mass
        new_x_tail = g * tail / mass
        change = np.max(np.abs(new_x_tail - x_tail) / g)
        x_tail = new_x_tail
        if change < 1e-5:
            break
    assert change < 1e-5
    return kernel, g, step, mass


def leading_eigenvalue(data, s, iterations=150):
    kernel, g, step, _ = data
    weight = g ** (2 * s - 1) * step
    vec = np.minimum(1.0, g)
    value = 0.0
    for _ in range(iterations):
        new = kernel @ (weight * vec)
        value = new.sum() / vec.sum()
        vec = new / new.max()
    return value


def sampled_eigenvalue(width, s, rng, walkers=400000):
    """Mean path product by direct sampling of one path with side branches."""
    g = np.zeros(walkers)
    for _ in range(15):
        pick = rng.integers(0, walkers, (K, walkers))
        eps = width * (rng.random(walkers) - 0.5)
        g = 1.0 / (-eps - g[pick[0]] - g[pick[1]])
    pool = g.copy()
    weight = np.ones(walkers)
    means = []
    for _ in range(8):
        side = pool[rng.integers(0, walkers, walkers)]
        eps = width * (rng.random(walkers) - 0.5)
        g = 1.0 / (-eps - g - side)
        weight *= np.abs(g) ** (2 * s)
        means.append(weight.mean())
    return (means[7] / means[3]) ** 0.25


rng = np.random.default_rng(7)
print("Energies in units of t; E = 0; K =", K)

err_full, err_linear = check_finite_tree(rng)
print(f"63-site tree: relative error of recursion = {err_full:.1e}")
print(f"63-site tree: relative error, linear Gamma = {err_linear:.1e}")
assert err_full < 1e-9 and err_linear < 1e-7

eta_large, eta_small, pool_size = 1e-6, 1e-8, 20000
print(f"Complex population: {pool_size} members, 150 sweeps, last 50 averaged")
for width in (8.0, 12.0, 24.0):
    high = typical_gamma(pool_size, width, eta_large, 11)
    low = typical_gamma(pool_size, width, eta_small, 11)
    print(f"W = {width:4.1f} t: typical Gamma = {high:.3e} t (eta = {eta_large:.0e} t),"
          f" {low:.3e} t (eta = {eta_small:.0e} t), ratio {high / low:.3f}")
    if width < 16:
        assert abs(high / low - 1) < 0.15
    else:
        assert 80 < high / low < 125

widths = np.array([16.0, 18.0, 20.0])
operators = {w: stationary_kernel(w, 0.025) for w in widths}
log_growth = []
for w in widths:
    mass = operators[w][3]
    lam = leading_eigenvalue(operators[w], 0.5)
    log_growth.append(np.log(K * lam))
    print(f"W = {w:.0f} t: K lambda(1/2) = {K * lam:.4f}, norm of g law = {mass:.5f}")
    assert abs(mass - 1) < 3e-3
log_growth = np.array(log_growth)
critical = np.exp(np.polyval(np.polyfit(log_growth, np.log(widths), 2), 0.0))

fine = leading_eigenvalue(operators[18.0], 0.5)
coarse = leading_eigenvalue(stationary_kernel(18.0, 0.05), 0.5)
short = leading_eigenvalue(stationary_kernel(18.0, 0.05, reach=5.4), 0.5)
print(f"W = 18 t: K lambda(1/2) on grid twice as coarse = {K * coarse:.4f}")
print(f"W = 18 t: K lambda(1/2) on coarse grid, shorter range = {K * short:.4f}")
assert abs(coarse - fine) < 0.005 and abs(short - fine) < 0.005

quarter = leading_eigenvalue(operators[18.0], 0.25)
sampled = sampled_eigenvalue(18.0, 0.25, rng)
print(f"W = 18 t: lambda(1/4) = {quarter:.4f} (operator), {sampled:.4f} (sampled paths)")
assert abs(sampled / quarter - 1) < 0.02

limit_rate = {}
bias_coefficients = []
for w in (16.0, 20.0):
    def rate(s):
        return np.log(K * leading_eigenvalue(operators[w], s)) / s
    best = minimize_scalar(rate, bounds=(0.2, 0.9), method="bounded",
                           options={"xatol": 0.005})
    limit_rate[w] = best.fun
    d = 0.05
    curvature = (rate(best.x + d) - 2 * rate(best.x) + rate(best.x - d)) / d ** 2
    bias_coefficients.append(np.pi ** 2 * best.x ** 2 * curvature / 2)
    print(f"W = {w:.0f} t: pool-free v = {best.fun:+.4f} per generation at s = {best.x:.3f},"
          f" pool-bias coefficient = {bias_coefficients[-1]:.2f}")
bias_coefficients = np.array(bias_coefficients)

pool_critical = {}
rates, errors = [], []
pools = ((300, 20000), (5000, 6000), (100000, 700))
for size, sweeps in pools:
    v16, e16 = growth_rate(size, 16.0, sweeps, 21)
    v20, e20 = growth_rate(size, 20.0, sweeps, 22)
    rates.append([v16, v20])
    errors.append([e16, e20])
    pool_critical[size] = zero_growth_width(v16, v20)
    print(f"Pool {size} ({sweeps} sweeps): v(16 t) = {v16:+.4f}, v(20 t) = {v20:+.4f}"
          f" per generation")
    print(f"  apparent W_c = {pool_critical[size]:.2f} t,"
          f" sampling errors of v about {e16:.3f} and {e20:.3f}")
    if size == 100000:
        assert v16 > 0 > v20
        assert abs(v16 - limit_rate[16.0]) < 0.12
        assert abs(v20 - limit_rate[20.0]) < 0.12

rates, errors = np.array(rates), np.array(errors)
log_sizes = np.log([size for size, _ in pools])
fit = extrapolate_pools(log_sizes, rates, bias_coefficients)
extrapolated = zero_growth_width(fit[0], fit[1])
trials = []
for _ in range(60):
    noisy = rates + errors * rng.standard_normal(rates.shape)
    p = extrapolate_pools(log_sizes, noisy, bias_coefficients)
    trials.append(zero_growth_width(p[0], p[1]))
print(f"Infinite pool, extrapolated: v(16 t) = {fit[0]:+.4f}, v(20 t) = {fit[1]:+.4f}"
      f" per generation, offset c = {fit[2]:.2f}")
print(f"Infinite pool, extrapolated W_c = {extrapolated:.2f} t,"
      f" sampling error about {np.std(trials):.2f} t")

estimate = brentq(lambda w: K * 4 / w * np.log(w / 2) - 1, 10, 40)
print(f"Sharp-box logarithmic estimate of W_c = {estimate:.2f} t")
print(f"Pool-free W_c from K lambda(1/2) = 1: {critical:.2f} t")
print(f"Largest pool minus pool-free W_c = {pool_critical[100000] - critical:+.2f} t")
print(f"Extrapolated minus pool-free W_c = {extrapolated - critical:+.2f} t")

assert 17.5 < critical < 18.7
assert pool_critical[300] < pool_critical[5000] < pool_critical[100000] < critical
# margin: sampling noise amplified by the extrapolation, plus higher orders
assert abs(extrapolated - critical) < 0.7
assert abs(estimate / critical - 1) < 0.1
print("PASS")
```

Printed output:

```
Energies in units of t; E = 0; K = 2
63-site tree: relative error of recursion = 4.3e-16
63-site tree: relative error, linear Gamma = 4.4e-16
Complex population: 20000 members, 150 sweeps, last 50 averaged
W =  8.0 t: typical Gamma = 1.874e-01 t (eta = 1e-06 t), 1.874e-01 t (eta = 1e-08 t), ratio 1.000
W = 12.0 t: typical Gamma = 4.301e-03 t (eta = 1e-06 t), 4.266e-03 t (eta = 1e-08 t), ratio 1.008
W = 24.0 t: typical Gamma = 4.887e-07 t (eta = 1e-06 t), 4.888e-09 t (eta = 1e-08 t), ratio 99.973
W = 16 t: K lambda(1/2) = 1.0712, norm of g law = 0.99962
W = 18 t: K lambda(1/2) = 1.0044, norm of g law = 0.99955
W = 20 t: K lambda(1/2) = 0.9461, norm of g law = 1.00010
W = 18 t: K lambda(1/2) on grid twice as coarse = 1.0044
W = 18 t: K lambda(1/2) on coarse grid, shorter range = 1.0032
W = 18 t: lambda(1/4) = 0.6042 (operator), 0.6053 (sampled paths)
W = 16 t: pool-free v = +0.1342 per generation at s = 0.524, pool-bias coefficient = 14.18
W = 20 t: pool-free v = -0.1128 per generation at s = 0.483, pool-bias coefficient = 16.08
Pool 300 (20000 sweeps): v(16 t) = -0.1033, v(20 t) = -0.3960 per generation
  apparent W_c = 14.79 t, sampling errors of v about 0.008 and 0.004
Pool 5000 (6000 sweeps): v(16 t) = +0.0073, v(20 t) = -0.2523 per generation
  apparent W_c = 16.10 t, sampling errors of v about 0.006 and 0.003
Pool 100000 (700 sweeps): v(16 t) = +0.0608, v(20 t) = -0.1820 per generation
  apparent W_c = 16.92 t, sampling errors of v about 0.009 and 0.028
Infinite pool, extrapolated: v(16 t) = +0.1465, v(20 t) = -0.0974 per generation, offset c = 1.71
Infinite pool, extrapolated W_c = 18.29 t, sampling error about 0.23 t
Sharp-box logarithmic estimate of W_c = 17.23 t
Pool-free W_c from K lambda(1/2) = 1: 18.14 t
Largest pool minus pool-free W_c = -1.22 t
Extrapolated minus pool-free W_c = +0.15 t
PASS
```
